\section*{The model and the quantity I want}

I invert the optical response of a model metal line at $T=0$, free of impurities, to get the boson spectrum and the mass enhancement of its carriers. Fields vary as $e^{-i\omega t}$, units are SI, and the response is local and isotropic. The dielectric function and the free-carrier conductivity are
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty+\frac{i\sigma(\omega)}{\varepsilon_0\omega},
\label{eq:eps}
\end{equation}
\begin{equation}
\sigma(\omega)=\frac{\varepsilon_0\omega_p^2}{D(\omega)},\qquad
D(\omega)=\frac{1}{\tau(\omega)}-i\omega\,[1+\lambda(\omega)].
\label{eq:drude}
\end{equation}
Here $\omega_p$ is the free-carrier plasma frequency, not reduced by $\varepsilon_\infty$. The constant $\varepsilon_\infty$ holds the vacuum's 1 plus the interband polarisability, which the model takes as independent of frequency.

For the scattering rate I use Allen's formula. Its conditions are $T=0$, lowest order in the coupling, and a constant density of states over the energies involved:
\begin{equation}
\frac{1}{\tau(\omega)}=\frac{2\pi}{\omega}\int_0^\omega(\omega-\Omega)\,\alpha^2F_{\rm tr}(\Omega)\,d\Omega .
\label{eq:allen}
\end{equation}

My test spectrum is a single line, $\alpha^2F_{\rm tr}(\Omega)=\frac12\lambda_0\Omega_0\,\delta(\Omega-\Omega_0)$, so that $2\int\alpha^2F_{\rm tr}\,d\Omega/\Omega=\lambda_0$. The assumed parameters are $\hbar\omega_p=$ 6 eV, $\varepsilon_\infty=$ 5, $\hbar\Omega_0=$ 30 meV and $\lambda_0=$ 0.4. A sound inversion has to return this $\lambda_0$.

Equation (\ref{eq:allen}) gives $1/\tau=0$ below $\Omega_0$, and above it
\begin{equation}
\frac{1}{\tau(\omega)}=\pi\lambda_0\Omega_0\left(1-\frac{\Omega_0}{\omega}\right).
\label{eq:rate}
\end{equation}
The matching $\lambda(\omega)$ follows from causality, equation (\ref{eq:kk}) below. With $x=\omega/\Omega_0$ and the substitution $u=\Omega_0/\nu$ in that integral,
\begin{equation}
\begin{array}{rcl}
\lambda(\omega)&=&\displaystyle 2\lambda_0\,{\rm P}\!\int_0^1\frac{1-u}{1-x^2u^2}\,du\\[2ex]
&=&\displaystyle\frac{\lambda_0}{x^2}\Big[(1+x)\ln(1+x)+(1-x)\ln|1-x|\Big].
\end{array}
\label{eq:lam}
\end{equation}
Equations (\ref{eq:eps}), (\ref{eq:drude}), (\ref{eq:rate}) and (\ref{eq:lam}) together produce the $\varepsilon(\omega)$ that I now treat as data.

\section*{First attempt (WRONG: do not use its result)}

I want $\sigma$ from $\varepsilon$, so I write
\begin{equation}
\sigma^{\rm w}(\omega)=-i\varepsilon_0\omega\,[\varepsilon(\omega)-1]
\qquad\mbox{(wrong)}
\label{eq:slip}
\end{equation}
and invert it:
\begin{equation}
\frac{1}{\tau^{\rm w}}-i\omega(1+\lambda^{\rm w})=D^{\rm w}(\omega)=\frac{\varepsilon_0\omega_p^2}{\sigma^{\rm w}(\omega)} .
\label{eq:winv}
\end{equation}
To see what this does to the data, I insert (\ref{eq:eps}) and abbreviate $\kappa=(\varepsilon_\infty-1)/\omega_p^2$. Then $D^{\rm w}=D/(1-i\kappa\omega D)$. Its real and imaginary parts give
\begin{equation}
\frac{1}{\tau^{\rm w}}=\frac{1/\tau}{N},\qquad
N=\left[1-\kappa\omega^2(1+\lambda)\right]^2+\left(\frac{\kappa\omega}{\tau}\right)^2,
\label{eq:wtau}
\end{equation}
\begin{equation}
1+\lambda^{\rm w}=\frac{(1+\lambda)\left[1-\kappa\omega^2(1+\lambda)\right]-\kappa/\tau^2}{N}.
\label{eq:wlam}
\end{equation}

Next I apply the causality sum for the zero-frequency mass enhancement, which is derived below for the free-carrier response:
\begin{equation}
\lambda(0)\stackrel{?}{=}\frac{2}{\pi}\int_0^\infty\frac{1/\tau^{\rm w}(\omega)}{\omega^2}\,d\omega .
\label{eq:wsum}
\end{equation}
Numerical integration gives 1.40. The wrong answer is therefore $\lambda(0)=$ 1.40, that is, a mass factor $1+\lambda(0)$ of 2.40.

I also form the spectrum $\frac{1}{2\pi}\,d^2(\omega/\tau^{\rm w})/d\omega^2$ and integrate twice its ratio to $\omega$. The same number comes back. This agreement is no check. For any $f=\omega/\tau$ whose boundary terms $f'/\omega$ and $f/\omega^2$ vanish at both ends, two integrations by parts give
\begin{equation}
\int_0^\infty\frac{f''(\omega)}{\omega}\,d\omega=2\int_0^\infty\frac{f(\omega)}{\omega^3}\,d\omega ,
\label{eq:parts}
\end{equation}
so the two routes agree for a wrong rate as well as for a right one.

\section*{The symptom}

The inversion also delivers $\lambda^{\rm w}(\omega)$ directly, and I can read it at low frequency without any integral. Below $\Omega_0$ the rate vanishes, and (\ref{eq:wlam}) reduces to
\begin{equation}
1+\lambda^{\rm w}(\omega)=\frac{1+\lambda(\omega)}{1-\kappa\omega^2[1+\lambda(\omega)]}\;\longrightarrow\;1+\lambda_0
\qquad(\omega\to0).
\label{eq:low}
\end{equation}
The direct reading is thus $\lambda^{\rm w}(0)=$ 0.4, while the sum over the same inverted data says 1.40. One response function has given two values of one quantity, and they differ by 1.00.

Two more signs point to high frequency.

\begin{itemize}
\item The first bracket in $N$ vanishes at the frequency $\omega_s$ where $\kappa\omega_s^2[1+\lambda(\omega_s)]=1$. In the model $\hbar\omega_s=$ 3.00 eV. The inverted rate has a peak there, and the second derivative turns the peak into a negative boson spectrum at $\omega_s$. But $\alpha^2F_{\rm tr}$ is a sum of squared matrix elements weighted with squared velocity changes, so it cannot be negative.
\item At a photon energy of 4 eV, above the peak, I find $1+\lambda^{\rm w}=$ −1.28. By (\ref{eq:wlam}) this factor tends to 0 as $\omega\to\infty$. The factor $1+\lambda$ put into the data tends to 1.
\end{itemize}

\section*{The faulty line}

It is (\ref{eq:slip}). Subtracting 1 from $\varepsilon$ removes the vacuum but leaves the interband polarisability inside what I called the free-carrier conductivity:
\begin{equation}
\sigma^{\rm w}(\omega)=\sigma(\omega)-i\varepsilon_0\omega(\varepsilon_\infty-1).
\label{eq:extra}
\end{equation}
The extra term is imaginary at real $\omega$, so it leaves ${\rm Re}\,\sigma$ untouched. The inversion takes a reciprocal, however, and this mixes real and imaginary parts. That is how a lossless background enters the scattering rate. The right line is
\begin{equation}
\sigma(\omega)=-i\varepsilon_0\omega\,[\varepsilon(\omega)-\varepsilon_\infty].
\label{eq:fix}
\end{equation}
If the interband part depended on frequency, the whole complex background $\varepsilon_b(\omega)$ would take the place of $\varepsilon_\infty$ here.

In the model, the data themselves supply both constants. Since $D\to-i\omega$ at high frequency, (\ref{eq:eps}) gives $\varepsilon\to\varepsilon_\infty$ and $\omega^2(\varepsilon_\infty-\varepsilon)\to\omega_p^2$.

\section*{The mended derivation}

\textbf{Causality.} With (\ref{eq:fix}), $\varepsilon_0\omega_p^2/\sigma$ returns $D$ itself. I split off the inertia of the bare carriers:
\begin{equation}
G(\omega)=D(\omega)+i\omega=\frac{1}{\tau(\omega)}-i\omega\lambda(\omega).
\label{eq:G}
\end{equation}
The free carriers are causal and passive, so $\sigma$ is analytic with positive real part in the upper half-plane. It has no zeros there, and $G$ is analytic there too. I further use that $G$ stays bounded at large $|\omega|$ and that $G(0)=0$, which is the meaning of a clean metal at $T=0$.

I integrate $G(\nu)/[\nu(\nu-\omega)]$ along the real axis and close the path in the upper half-plane. The integrand falls off as $1/\nu^2$, so the arc adds nothing. The point $\nu=0$ adds nothing because $G(0)=0$. What remains is half a residue at $\nu=\omega$:
\begin{equation}
{\rm P}\!\int_{-\infty}^{\infty}\frac{G(\nu)}{\nu(\nu-\omega)}\,d\nu=i\pi\,\frac{G(\omega)}{\omega}.
\label{eq:contour}
\end{equation}
The real part of the right side is $\pi\lambda(\omega)$. On the left, $1/\tau$ is even in $\nu$, and adding the contributions of $\nu$ and $-\nu$ gives
\begin{equation}
\lambda(\omega)=\frac{2}{\pi}\,{\rm P}\!\int_0^\infty\frac{1/\tau(\nu)}{\nu^2-\omega^2}\,d\nu .
\label{eq:kk}
\end{equation}
If $1/\tau$ vanishes fast enough at low frequency for the integral to converge, as it does in the model, the limit $\omega\to0$ is
\begin{equation}
\lambda(0)=\frac{2}{\pi}\int_0^\infty\frac{1/\tau(\omega)}{\omega^2}\,d\omega .
\label{eq:sum}
\end{equation}

\textbf{Boson spectrum.} I multiply (\ref{eq:allen}) by $\omega$ and differentiate twice. The first derivative leaves $2\pi\int_0^\omega\alpha^2F_{\rm tr}\,d\Omega$, and the second gives
\begin{equation}
\alpha^2F_{\rm tr}(\omega)=\frac{1}{2\pi}\,\frac{d^2}{d\omega^2}\left[\frac{\omega}{\tau(\omega)}\right].
\label{eq:a2F}
\end{equation}

\textbf{Mass enhancement.} I insert (\ref{eq:allen}) into (\ref{eq:sum}) and exchange the order of integration:
\begin{equation}
\begin{array}{rcl}
\lambda(0)&=&\displaystyle 4\int_0^\infty d\Omega\,\alpha^2F_{\rm tr}(\Omega)\int_\Omega^\infty\frac{\omega-\Omega}{\omega^3}\,d\omega\\[2ex]
&=&\displaystyle 2\int_0^\infty\frac{\alpha^2F_{\rm tr}(\Omega)}{\Omega}\,d\Omega ,
\end{array}
\label{eq:result}
\end{equation}
because the inner integral is $1/\Omega-1/(2\Omega)=1/(2\Omega)$. For the single line this is $\lambda_0=$ 0.4, the value I put in. The direct low-frequency reading now agrees with the sum.

\textbf{Why the wrong sum was too large.} The function $D^{\rm w}$ is also analytic in the upper half-plane, since for $\varepsilon_\infty>1$ the extra term in (\ref{eq:extra}) adds a positive real part to $\sigma$ there. At high frequency, though, $D^{\rm w}\to i/(\kappa\omega)\to0$. Hence $D^{\rm w}+i\omega$ grows without bound, and the step to (\ref{eq:contour}) fails for it. The same contour does work for $D^{\rm w}$ without the added $i\omega$, and it yields
\begin{equation}
\frac{2}{\pi}\int_0^\infty\frac{1/\tau^{\rm w}(\omega)}{\omega^2}\,d\omega=1+\lambda(0).
\label{eq:one}
\end{equation}
The slip has moved the bare inertia of the carriers into the scattering integral. The excess is 1 for any constant $\varepsilon_\infty>1$.

\section*{Size of the error in the metal line}

Over the full frequency range, the wrong coupling is 1.40 instead of 0.4, too large by a factor of 3.50.

If the data stop below $\omega_s$, the spurious peak lies outside them and the damage looks different. The table compares the two inversions at a photon energy of 1.5 eV. Its last row is the causality sum cut off at that energy, which for the right rate is $\lambda_0(1-\Omega_0/\omega)^2$.

\begin{center}
\begin{tabular}{lcc}
Quantity & $\varepsilon_\infty$ subtracted & only 1 subtracted\\
\hline
$\hbar/\tau$ (meV) & 36.9 & 65.7\\
$1+\lambda(\omega)$ & 1.00 & 1.34\\
$\alpha^2F_{\rm tr}(\omega)$ & 0 & 0.0469\\
sum up to this energy & 0.384 & 0.393
\end{tabular}
\end{center}

The rate is too large by a factor of 1.78, and a boson spectrum appears at an energy where the model has none. The cut-off sum is off by 0.00859, against 1 for the full sum. So a cut-off sum that looks right does not show that the background was removed. The rate and the spectrum at the upper end of the data carry the error more plainly.

At low frequency, expanding (\ref{eq:wtau}) to first order in $\kappa$ gives
\begin{equation}
\frac{\tau}{\tau^{\rm w}}=1+2\kappa\omega^2[1+\lambda(\omega)]+O(\kappa^2),
\label{eq:first}
\end{equation}
which ties the relative error of the rate to the unsubtracted polarisability.

Subtracting part of the background does not cure the full sum. If I remove a constant $\varepsilon_s$ with $1<\varepsilon_s<\varepsilon_\infty$, then $\kappa$ becomes $(\varepsilon_\infty-\varepsilon_s)/\omega_p^2$ and the argument for (\ref{eq:one}) stands unchanged. For an assumed $\varepsilon_s=$ 4 the peak moves out to 6.00 eV, and the full sum is still 1.40. In this model, with the right $\omega_p$, a positive constant background left in $\sigma$ therefore makes the full causality sum exceed the low-frequency $\lambda$ by 1.